# Why O₂, superoxide and peroxide have successively longer bonds: verification in Python

```python
"""Bond order and bond length of O2, superoxide O2(-) and peroxide O2(2-).

Result under test: with n_star electrons in the antibonding pi*_g pair,
    bond order = (N_bonding - N_antibonding)/2 = 3 - n_star/2,
which is 2, 3/2, 1 for charges 0, -1, -2, and the bond lengthens in that order.
Symbols: R = O-O distance (angstrom), h = distance of Li from the O-O midpoint,
S = overlap matrix, P = density matrix of one spin, eps = orbital energy (eV).
Symmetry labels (D2h, molecular axis z): Ag = sigma_g, B1u = sigma_u,
B2u and B3u = pi_u, B2g and B3g = pi*_g.
Level: unrestricted Hartree-Fock (UHF), 6-31G* unless stated; MP2 as a check.
"""
import numpy as np
from scipy import constants as sc
from pyscf import gto, scf, mp, symm, lib

lib.num_threads(1)
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
PI_STAR = ("B2g", "B3g")
BONDING = ("Ag", "B2u", "B3u")

# Cartesian coordinates are linear in the parameters (R, h).
PAIR = [[0, 0, 0.5], [0, 0, -0.5]]
NONE = [[0, 0, 0], [0, 0, 0]]
LAYOUT = {
    "O2": (["O", "O"], np.array([PAIR], float), "D2h"),
    "LiO2": (["O", "O", "Li"],
             np.array([PAIR + [[0, 0, 0]], NONE + [[1, 0, 0]]], float), True),
    "Li2O2": (["O", "O", "Li", "Li"],
              np.array([PAIR + NONE, NONE + [[1, 0, 0], [-1, 0, 0]]], float),
              True),
}


def solve(kind, params, charge, spin, basis="6-31g*", irreps=None, dm0=None):
    """Converged UHF calculation; spin = number of unpaired electrons."""
    symbols, directions, symmetry = LAYOUT[kind]
    xyz = np.tensordot(np.atleast_1d(params), directions, 1)
    mol = gto.M(atom=[(s, tuple(x)) for s, x in zip(symbols, xyz)],
                unit="Angstrom", basis=basis, charge=charge, spin=spin,
                symmetry=symmetry, verbose=0)
    assert np.allclose(mol.atom_coords() * BOHR, xyz, atol=1e-6)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    if irreps:
        mf.irrep_nelec = irreps
    mf.kernel(dm0)
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged, (kind, params, charge)
    return mf


def slope(mf, kind):
    """Derivative of the total energy by the parameters, eV/angstrom."""
    force = mf.nuc_grad_method().kernel() * HARTREE / BOHR
    return np.tensordot(LAYOUT[kind][1], force, 2)


def relax(kind, start, charge, spin, irreps=None):
    """Quasi-Newton search for the energy minimum."""
    x = np.array(start, float)
    hess = np.diag([50.0, 15.0][:len(x)])
    dm, old = None, None
    for _ in range(15):
        mf = solve(kind, x, charge, spin, irreps=irreps, dm0=dm)
        g = slope(mf, kind)
        if np.max(np.abs(g)) < 0.01:
            return x, mf
        if old is not None:
            s, y = x - old[0], g - old[1]
            if s @ y > 0:
                hs = hess @ s
                hess += np.outer(y, y) / (s @ y) - np.outer(hs, hs) / (s @ hs)
        old = (x.copy(), g)
        step = -np.linalg.solve(hess, g)
        x = x + step * min(1.0, 0.1 / np.linalg.norm(step))
        dm = np.array(mf.make_rdm1())
    raise AssertionError("geometry not converged")


def labels(mf, s):
    mol = mf.mol
    return np.array(symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb,
                                        np.array(mf.mo_coeff[s])))


def filling(mf):
    """Counted bond order and number of pi* electrons from occupied orbitals."""
    occ = [x for s in (0, 1) for x in labels(mf, s)[mf.mo_occ[s] > 0.5]]
    n_bonding = sum(x in BONDING for x in occ)
    n_star = sum(x in PI_STAR for x in occ)
    return (2 * n_bonding - len(occ)) / 2, n_star


def density_bond_index(mf):
    """Bond index between the two atoms from the density matrices alone."""
    overlap = mf.get_ovlp()
    half = len(overlap) // 2
    total = 0.0
    for p in np.array(mf.make_rdm1()):
        ps = p @ overlap
        total += 2 * np.sum(ps[:half, half:] * ps[half:, :half].T)
    return total


# ---- filling, bond order and relaxed length of the four diatomics ----
SPECIES = {"O2+": (1, 1, 1.10), "O2": (0, 2, 1.17),
           "O2-": (-1, 1, 1.29), "O2(2-)": (-2, 0, 1.50)}
length, field = {}, {}
print("UHF/6-31G* diatomics; bond index in STO-3G at the same R")
for name, (charge, spin, guess) in SPECIES.items():
    x, mf = relax("O2", [guess], charge, spin)
    length[name], field[name] = x[0], mf
    order, n_star = filling(mf)
    minimal = solve("O2", x, charge, spin, basis="sto-3g")
    index = density_bond_index(minimal)
    assert n_star == 2 - charge
    assert abs(order - (3 - n_star / 2)) < 1e-12
    assert abs(index - (3 - n_star / 2)) < 1e-5
    print(f"{name:7s} pi* electrons {n_star}, unpaired {spin}, "
          f"counted order {order:.1f}, index {index:.4f}, R = {x[0]:.3f} A")
    if name == "O2":
        minimal_o2 = minimal
assert length["O2+"] < length["O2"] < length["O2-"] < length["O2(2-)"]
print(f"lengthening O2 -> O2-: {length['O2-'] - length['O2']:.3f} A")
print(f"lengthening O2- -> O2(2-): {length['O2(2-)'] - length['O2-']:.3f} A")

# ---- parallel spins in the pi* pair of O2 ----
r0, neutral = length["O2"], field["O2"]
paired = solve("O2", [r0], 0, 0)
pair_cost = (paired.e_tot - neutral.e_tot) * HARTREE
assert pair_cost > 0
print(f"O2 <S^2> (pure triplet 2): {neutral.spin_square()[0]:.3f}")
print(f"O2 paired minus parallel determinant: {pair_cost:.2f} eV")

# ---- two-orbital formula for pi and pi*, spin-up electrons, STO-3G ----
fock = np.array(minimal_o2.get_fock())[0]
ovl = minimal_o2.get_ovlp()
ao = minimal_o2.mol.ao_labels()
ia, ib = [i for i, text in enumerate(ao) if "2px" in text]
alpha, beta, s_pi = fock[ia, ia] * HARTREE, fock[ia, ib] * HARTREE, ovl[ia, ib]
lab = labels(minimal_o2, 0)
i_bond = np.where(np.isin(lab, ("B2u", "B3u")))[0][0]
i_anti = np.where(np.isin(lab, PI_STAR))[0][0]
e_bond, e_anti = np.array(minimal_o2.mo_energy[0])[[i_bond, i_anti]] * HARTREE
assert abs(e_bond - (alpha + beta) / (1 + s_pi)) < 1e-3
assert abs(e_anti - (alpha - beta) / (1 - s_pi)) < 1e-3
c = np.array(minimal_o2.mo_coeff[0])[:, i_anti]
half = len(c) // 2
population = 2 * c[:half] @ ovl[:half, half:] @ c[half:]
assert abs(population + s_pi / (1 - s_pi)) < 1e-6
assert e_anti - alpha > alpha - e_bond > 0
print(f"STO-3G pi overlap S: {s_pi:.4f}")
print(f"STO-3G alpha, beta: {alpha:.3f}, {beta:.3f} eV")
print(f"STO-3G eps(pi), eps(pi*): {e_bond:.3f}, {e_anti:.3f} eV")
print(f"pi lowered by {alpha - e_bond:.3f} eV, pi* raised by "
      f"{e_anti - alpha:.3f} eV")
print(f"pi* overlap population per electron: {population:.4f}")

# ---- force exerted by one electron added to pi* of O2 ----


def empty_pi_star(mf):
    ok = np.isin(labels(mf, 1), PI_STAR) & (mf.mo_occ[1] < 0.5)
    found = np.where(ok)[0]
    return found[np.argmin(np.array(mf.mo_energy[1])[found])]


i = empty_pi_star(neutral)
dm = np.array(neutral.make_rdm1())
orbital = np.array(neutral.mo_coeff[1])[:, i]
dm[1] += np.outer(orbital, orbital)
frozen_cost = (neutral.energy_tot(dm=dm) - neutral.e_tot) * HARTREE
eps_star = neutral.mo_energy[1][i] * HARTREE
assert abs(frozen_cost - eps_star) < 1e-4
d = 0.01
low, high = solve("O2", [r0 - d], 0, 2), solve("O2", [r0 + d], 0, 2)
eps_slope = (high.mo_energy[1][empty_pi_star(high)]
             - low.mo_energy[1][empty_pi_star(low)]) * HARTREE / (2 * d)
k = (slope(high, "O2")[0] - slope(low, "O2")[0]) / (2 * d)
anion_slope = slope(solve("O2", [r0], -1, 1), "O2")[0]
assert eps_slope < 0 and anion_slope < 0 and k > 0
print(f"frozen attachment energy: {frozen_cost:.3f} eV; "
      f"eps(pi*): {eps_star:.3f} eV")
print(f"outward force, frozen orbitals: {-eps_slope:.2f} eV/A")
print(f"outward force, relaxed orbitals: {-anion_slope:.2f} eV/A")
print(f"O2 force constant k: {k:.1f} eV/A^2")
print(f"harmonic stretch, frozen force: {-eps_slope / k:.3f} A")
print(f"harmonic stretch, relaxed force: {-anion_slope / k:.3f} A")

# ---- neutral lithium superoxide and peroxide molecules ----


def pi_star_population(mf, r):
    """Electrons found in the two pi* orbitals of an O2(2-) unit of length r."""
    unit = solve("O2", [r], -2, 0)
    keep = np.isin(labels(unit, 0), PI_STAR) & (unit.mo_occ[0] > 0.5)
    c_unit = np.array(unit.mo_coeff[0])[:, keep]
    c_full = np.zeros((mf.mol.nao, c_unit.shape[1]))
    c_full[:len(c_unit)] = c_unit
    sc_full = mf.get_ovlp() @ c_full
    return np.trace(sc_full.T @ np.array(mf.make_rdm1()).sum(0) @ sc_full)


# A2 is the pi* orbital perpendicular to the plane of LiO2.
x_super, super_mf = relax("LiO2", [1.30, 1.65], 0, 1, irreps={"A2": (1, 0)})
other = solve("LiO2", x_super, 0, 1, irreps={"A2": (1, 1)})
state_gap = (other.e_tot - super_mf.e_tot) * HARTREE
assert state_gap > 0
x_per, per_mf = relax("Li2O2", [1.52, 1.55], 0, 0)
pop_super = pi_star_population(super_mf, x_super[0])
pop_per = pi_star_population(per_mf, x_per[0])
assert abs(pop_super - 3) < 0.2 and abs(pop_per - 4) < 0.25
assert r0 < x_super[0] < x_per[0]
for name, x, pop in (("LiO2", x_super, pop_super), ("Li2O2", x_per, pop_per)):
    print(f"{name}: R(O-O) = {x[0]:.3f} A, R(Li-O) = "
          f"{np.hypot(x[0] / 2, x[1]):.3f} A, pi* electrons {pop:.2f}")
print(f"LiO2: hole in in-plane pi* costs {state_gap:.2f} eV more")

# ---- size of what the simple picture leaves out ----
mp2_length = {}
offsets = np.linspace(0.0, 0.2, 5)
for name in ("O2", "O2-", "O2(2-)"):
    charge, spin, _ = SPECIES[name]
    energies = []
    for shift in offsets:
        mf = solve("O2", [length[name] + shift], charge, spin)
        energies.append(mf.e_tot + mp.UMP2(mf).kernel()[0])
    fit = np.polyfit(offsets, np.array(energies) - energies[0], 4)
    fine = np.linspace(0.0, 0.2, 2001)
    best = np.argmin(np.polyval(fit, fine))
    assert 0 < best < len(fine) - 1
    mp2_length[name] = length[name] + fine[best]
    print(f"MP2/6-31G* {name}: R = {mp2_length[name]:.3f} A "
          f"(UHF {length[name]:.3f} A)")
assert mp2_length["O2"] < mp2_length["O2-"] < mp2_length["O2(2-)"]

r2 = length["O2(2-)"]
dianion = solve("O2", [r2], -2, 0, basis="6-31+g*")
anion = solve("O2", [r2], -1, 1, basis="6-31+g*")
excess = (dianion.e_tot - anion.e_tot) * HARTREE
assert excess > 0
print(f"free O2(2-) above O2- at same R, UHF/6-31+G*: {excess:.2f} eV")

mass = neutral.mol.atom_mass_list(isotope_avg=True)[0] * sc.atomic_mass
k_si = k * sc.e / 1e-20
spread = np.sqrt(sc.hbar / (2 * np.sqrt(k_si * mass / 2))) * 1e10
assert spread < length["O2-"] - r0
print(f"zero-point rms spread of R in O2: {spread:.3f} A")
print("ALL CHECKS PASSED")
```

Output:

```
UHF/6-31G* diatomics; bond index in STO-3G at the same R
O2+     pi* electrons 1, unpaired 1, counted order 2.5, index 2.5000, R = 1.075 A
O2      pi* electrons 2, unpaired 2, counted order 2.0, index 2.0000, R = 1.167 A
O2-     pi* electrons 3, unpaired 1, counted order 1.5, index 1.5000, R = 1.297 A
O2(2-)  pi* electrons 4, unpaired 0, counted order 1.0, index 1.0000, R = 1.537 A
lengthening O2 -> O2-: 0.130 A
lengthening O2- -> O2(2-): 0.240 A
O2 <S^2> (pure triplet 2): 2.032
O2 paired minus parallel determinant: 2.31 eV
STO-3G pi overlap S: 0.1686
STO-3G alpha, beta: -16.321, -7.200 eV
STO-3G eps(pi), eps(pi*): -20.129, -10.970 eV
pi lowered by 3.808 eV, pi* raised by 5.351 eV
pi* overlap population per electron: -0.2027
frozen attachment energy: 3.606 eV; eps(pi*): 3.606 eV
outward force, frozen orbitals: 12.59 eV/A
outward force, relaxed orbitals: 12.51 eV/A
O2 force constant k: 117.4 eV/A^2
harmonic stretch, frozen force: 0.107 A
harmonic stretch, relaxed force: 0.107 A
LiO2: R(O-O) = 1.299 A, R(Li-O) = 1.768 A, pi* electrons 2.96
Li2O2: R(O-O) = 1.509 A, R(Li-O) = 1.729 A, pi* electrons 3.95
LiO2: hole in in-plane pi* costs 0.81 eV more
MP2/6-31G* O2: R = 1.246 A (UHF 1.167 A)
MP2/6-31G* O2-: R = 1.383 A (UHF 1.297 A)
MP2/6-31G* O2(2-): R = 1.637 A (UHF 1.537 A)
free O2(2-) above O2- at same R, UHF/6-31+G*: 7.58 eV
zero-point rms spread of R in O2: 0.032 A
ALL CHECKS PASSED
```
